# Attracted current to a thin cylindrical probe: size and square-root scaling: a program that tests the result

```python
"""Orbital-motion-limited (OML) current to a thin attracting cylinder.

Result under test:
    I = 2 a L e n <sqrt(2 (E + e V)/m)>  ->  2 a L e n sqrt(2 e V/m)
a, L: wire radius and length; n: far density; V: attractive voltage from
the plasma potential; E: far kinetic energy in the plane across the wire.
In scaled work eta = e*potential/(k T), energies are in k T, lengths in
electron Debye lengths (or in wire radii for the orbit tests).
The kinetic solver treats attracted electrons and Boltzmann repelled ions.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erfcx


def mean_root(eta):
    """Maxwellian average of sqrt(E + eta), closed form."""
    return np.sqrt(eta) + 0.5 * np.sqrt(np.pi) * erfcx(np.sqrt(eta))


# ---- Capture radius from integrated orbits -------------------------------
def periapsis(b, energy, slope, start):
    """Closest approach; slope is d(attractive potential)/dr, mass is 1."""
    def motion(time, state):
        x, y, vx, vy = state
        r = np.hypot(x, y)
        pull = slope(r) / r
        return [vx, vy, pull * x, pull * y]

    def turning(time, state):
        return state[0] * state[2] + state[1] * state[3]
    turning.terminal = True
    turning.direction = 1
    speed = np.sqrt(2 * energy)
    first = [-np.sqrt(start**2 - b**2), b, speed, 0.0]
    orbit = solve_ivp(motion, (0, 100 * start / speed), first,
                      method="DOP853", events=turning, rtol=1e-8, atol=1e-9)
    assert len(orbit.y_events[0]) == 1
    return np.hypot(*orbit.y_events[0][0][:2])


def capture_radius(energy, slope, start):
    low, high = 0.1, 10.0
    for _ in range(20):
        middle = 0.5 * (low + high)
        if periapsis(middle, energy, slope, start) < 1:
            low = middle
        else:
            high = middle
    return 0.5 * (low + high)


depth, start = 10.0, 20.0
b_open = capture_radius(1.0, lambda r: -depth / (r * np.log(start)), start)
b_oml = np.sqrt(1 + depth)
assert abs(b_open - b_oml) < 1e-3
decay = 0.4
b_barrier = capture_radius(
    1.0, lambda r: -depth / decay * np.exp(-(r - 1) / decay), start)
radii = np.linspace(1, start, 200001)
barrier = np.min(radii**2 * (1 + depth * np.exp(-(radii - 1) / decay)))
assert abs(b_barrier - np.sqrt(barrier)) < 1e-3
assert b_barrier < 0.9 * b_oml


# ---- Current from the velocity distribution at the wire surface ----------
def surface_current(eta, energy_density):
    """I/(2 a L e n sqrt(kT/m)) by quadrature of the inward surface flux."""
    edge, top = 2 * eta, 2 * eta + 80

    def integrand(vr, vt):
        energy = max(0.5 * (vr**2 + vt**2) - eta, 0.0)
        return vr * energy_density(energy) / (2 * np.pi)

    def lower(vt):
        return np.sqrt(max(edge - vt**2, 0.0))

    def upper(vt):
        return np.sqrt(max(top - vt**2, 0.0))
    inner = dblquad(integrand, 0, np.sqrt(edge), lower, upper)[0]
    outer = dblquad(integrand, np.sqrt(edge), np.sqrt(top), lower, upper)[0]
    return 2 * np.pi * (inner + outer)


for eta_test in (1.0, 4.0, 16.0):
    direct = surface_current(eta_test, lambda e: np.exp(-e))
    assert abs(direct / (np.sqrt(2) * mean_root(eta_test)) - 1) < 1e-5
    # Another distribution with the same mean energy, 1 in units of k T.
    other = surface_current(
        eta_test, lambda e: 2 / np.pi * np.exp(-e**2 / np.pi))
    assert np.sqrt(2 * eta_test) < other < np.sqrt(2 * (eta_test + 1))
eta_large = 200.0
error_coefficient = eta_large**2 * (
    mean_root(eta_large) / np.sqrt(1 + eta_large) - 1)
assert abs(error_coefficient + 1 / 8) < 0.003


# ---- Self-consistent sheath with orbit barriers --------------------------
def solve_poisson(r, step, eta, density, tau):
    """Newton solution on a logarithmic grid; eta falls as 1/r outside."""
    count = len(r)
    for _ in range(150):
        ions = np.exp(-tau * eta)
        residual = np.zeros(count)
        residual[1:-1] = (eta[2:] - 2 * eta[1:-1] + eta[:-2]) / step**2
        residual[-1] = (2 * eta[-2] - (2 + 2 * step) * eta[-1]) / step**2
        residual[1:] -= r[1:]**2 * (density[1:] - ions[1:])
        bands = np.zeros((3, count))
        bands[0, 2:] = 1 / step**2
        bands[1] = -2 / step**2 - tau * r**2 * ions
        bands[1, -1] -= 2 / step
        bands[1, 0] = 1
        bands[2, :-2] = 1 / step**2
        bands[2, -2] = 2 / step**2
        updated = np.maximum(eta + solve_banded((1, 1), bands, -residual), 0)
        change = np.max(np.abs(updated - eta))
        eta = updated
        if change < 1e-8:
            return eta
    raise AssertionError("Poisson iteration did not converge")


def solve_probe(radius, eta_wire, tau, points=500):
    """Return grid, potential, electron density and I/I_OML."""
    grid = np.linspace(np.log(radius), np.log(60.0), points)
    r, step = np.exp(grid), grid[1] - grid[0]
    t = (np.arange(100) + 0.5) / 100
    energy, weight = -np.log1p(-t**2), 2 * t / 100
    density = np.ones(points)
    eta = np.zeros(points)
    eta[0] = eta_wire
    history = []
    for _ in range(150):
        eta = solve_poisson(r, step, eta, density, tau)
        reach = r[:, None]**2 * (energy + eta[:, None])
        gate = np.minimum.accumulate(reach[::-1], axis=0)[::-1]
        incoming = np.arcsin(np.sqrt(np.minimum(gate / reach, 1)))
        absorbed = np.arcsin(np.sqrt(np.minimum(gate[0] / reach, 1)))
        new_density = (2 * incoming - absorbed) @ weight / np.pi
        history.append((np.sqrt(gate[0]) @ weight)
                       / (np.sqrt(reach[0]) @ weight))
        density = 0.5 * (density + new_density)
    assert abs(history[-1] - history[-30]) < 2e-3
    return r, eta, new_density, history[-1]


def traced_density(r, eta, k):
    """Density at r[k] by classifying orbits on a velocity grid."""
    energies = -np.log1p(-(np.arange(150) + 0.5) / 150)
    angles = (np.arange(180) + 0.5) / 180 * np.pi / 2
    total = 0.0
    for energy in energies:
        momentum = r[k]**2 * (energy + eta[k]) * np.sin(angles)**2
        radial = energy + eta - momentum[:, None] / r**2
        open_outside = np.all(radial[:, k:] > 0, axis=1)
        turns_inside = np.any(radial[:, :k] < 0, axis=1)
        total += np.mean(0.5 * open_outside
                         + 0.5 * (open_outside & turns_inside))
    return total / len(energies)


# ---- Worked example: rough values for an AlN sputtering plasma -----------
e, m, eps0 = const.e, const.m_e, const.epsilon_0
n = 1e16                 # m^-3
Te, Ti = 3.0, 0.1        # eV
a, L = 25e-6, 10e-3      # m
voltages = np.array([12.0, 24.0, 48.0])
debye = np.sqrt(eps0 * Te / (e * n))
thin, tau = a / debye, Te / Ti
etas = voltages / Te
leading = 2 * a * L * e * n * np.sqrt(2 * e * voltages / m)
oml = 2 * a * L * e * n * np.sqrt(2 * e * Te / m) * mean_root(etas)
ratios = np.array([solve_probe(thin, eta, tau)[3] for eta in etas])
actual = oml * ratios
refined = solve_probe(thin, etas[-1], tau, points=1000)[3]
assert abs(refined - ratios[-1]) < 0.005
assert np.all(ratios > 0.95)


def shifted_exponent(current_low, current_high):
    """Exponent of current in V + Te between the two highest voltages."""
    return (np.log(current_high / current_low)
            / np.log((voltages[2] + Te) / (voltages[1] + Te)))


thin_exponent = shifted_exponent(actual[1], actual[2])
assert abs(thin_exponent - 0.5) < 0.02
middle_ratio = solve_probe(1.0, etas[-1], tau)[3]
thick_low = solve_probe(3.0, etas[1], tau)[3]
r_thick, eta_thick, density_thick, thick_ratio = solve_probe(
    3.0, etas[2], tau)
thick_exponent = shifted_exponent(oml[1] * thick_low, oml[2] * thick_ratio)
assert thick_ratio < middle_ratio < ratios[-1]
assert thick_ratio < 0.85 and thick_exponent < 0.45
for place in (4.0, 6.0, 12.0):
    k = np.argmin(np.abs(r_thick - place))
    assert abs(traced_density(r_thick, eta_thick, k)
               - density_thick[k]) < 0.01


def sheath_mismatch(s):
    return (s**2 / 2 * np.log(s / thin) - (s**2 - thin**2) / 4 - etas[-1])


edge = brentq(sheath_mismatch, thin * 1.001, 50)
barrier_energy = thin**2 * etas[-1] / (edge**2 - thin**2)
loss_estimate = barrier_energy / 3
loss = 1 - ratios[-1]
assert 0.2 < loss / loss_estimate < 2    # order-of-magnitude estimate


def inferred_density(current):
    slope = (current[2]**2 - current[1]**2) / (voltages[2] - voltages[1])
    return np.sqrt(slope * m / (2 * e)) / (2 * a * L * e)


n_oml, n_actual = inferred_density(oml), inferred_density(actual)
assert abs(n_oml / n - 1) < 0.01

# ---- Sizes of neglected effects, with rough inputs -----------------------
pressure_mtorr, gas_temperature, cross_section = 3.0, 300.0, 1e-19
gas_density = (pressure_mtorr * 1e-3 * const.torr
               / (const.k * gas_temperature))
free_path = 1 / (gas_density * cross_section)
field_gauss = 10.0
gyroradius = np.sqrt(m * e * Te) / (e * field_gauss * 1e-4)
current_density = actual[-1] / (2 * np.pi * a * L)
heat = current_density * voltages[-1]
emissivity = 0.3
wire_temperature = (heat / (emissivity * const.sigma))**0.25
film, permittivity = 2e-9, 9.0
charge_time = permittivity * eps0 / film / current_density
film_field = 1.0 / film

print(f"Test capture radius, no barrier: {b_open:.3f} wire radii")
print(f"Test capture radius, OML formula: {b_oml:.3f} wire radii")
print(f"Test capture radius, barrier: {b_barrier:.3f} wire radii")
print(f"eta^2 x relative error at eta=200: {error_coefficient:.4f}")
print(f"Electron density: {n * 1e-6:.2e} cm^-3")
print(f"Electron temperature: {Te:.1f} eV")
print(f"Ion temperature: {Ti:.1f} eV")
print(f"Wire radius: {a * 1e6:.1f} um")
print(f"Wire length: {L * 1e3:.1f} mm")
print(f"Debye length: {debye * 1e6:.1f} um")
print(f"Wire radius / Debye length: {thin:.3f}")
for i, voltage in enumerate(voltages):
    print(f"At {voltage:.0f} V: eta = {etas[i]:.1f}")
    print(f"  leading square-root current: {leading[i] * 1e3:.3f} mA")
    print(f"  full OML current: {oml[i] * 1e3:.3f} mA")
    print(f"  self-consistent current: {actual[i] * 1e3:.3f} mA")
    print(f"  self-consistent / OML: {ratios[i]:.3f}")
print(f"Same ratio at 48 V, refined grid: {refined:.3f}")
print(f"Exponent in V+Te, 24-48 V, thin wire: {thin_exponent:.3f}")
print(f"Current/OML at 48 V, radius 1 Debye: {middle_ratio:.2f}")
print(f"Current/OML at 48 V, radius 3 Debye: {thick_ratio:.2f}")
print(f"Exponent in V+Te, radius 3 Debye: {thick_exponent:.2f}")
print(f"Density from OML slope: {n_oml * 1e-6:.3e} cm^-3")
print(f"Density from actual slope: {n_actual * 1e-6:.3e} cm^-3")
print(f"Capture radius at E=kTe, 48 V: {a*np.sqrt(1+etas[-1])*1e6:.0f} um")
print(f"Estimated sheath radius, 48 V: {edge * debye * 1e6:.0f} um")
print(f"Estimated barrier energy: {barrier_energy * Te:.3f} eV")
print(f"Estimated barrier loss: {100 * loss_estimate:.2f} %")
print(f"Self-consistent barrier loss: {100 * loss:.2f} %")
print(f"Two-end sheath length / wire length: {2*edge*debye/L:.3f}")
print(f"Gas: {pressure_mtorr:.1f} mTorr at {gas_temperature:.0f} K")
print(f"Rough electron cross-section: {cross_section * 1e4:.1e} cm^2")
print(f"Electron mean free path: {free_path * 1e3:.0f} mm")
print(f"Sheath radius / mean free path: {edge*debye/free_path:.4f}")
print(f"Gyroradius in {field_gauss:.0f} G: {gyroradius * 1e3:.2f} mm")
print(f"Wire heat load at 48 V: {heat * 1e-4:.2f} W/cm^2")
print(f"Steady wire temp., emissivity {emissivity}: {wire_temperature:.0f} K")
print(f"AlN film: {film*1e9:.1f} nm, relative permittivity {permittivity:.0f}")
print(f"Time for 1 V across AlN film: {charge_time * 1e6:.1f} us")
print(f"AlN field at 1 V drop: {film_field * 1e-8:.1f} MV/cm")
print("done: every assertion held")
```

Output:

```
Test capture radius, no barrier: 3.317 wire radii
Test capture radius, OML formula: 3.317 wire radii
Test capture radius, barrier: 2.688 wire radii
eta^2 x relative error at eta=200: -0.1232
Electron density: 1.00e+10 cm^-3
Electron temperature: 3.0 eV
Ion temperature: 0.1 eV
Wire radius: 25.0 um
Wire length: 10.0 mm
Debye length: 128.8 um
Wire radius / Debye length: 0.194
At 12 V: eta = 4.0
  leading square-root current: 1.646 mA
  full OML current: 1.832 mA
  self-consistent current: 1.825 mA
  self-consistent / OML: 0.996
At 24 V: eta = 8.0
  leading square-root current: 2.328 mA
  full OML current: 2.465 mA
  self-consistent current: 2.453 mA
  self-consistent / OML: 0.995
At 48 V: eta = 16.0
  leading square-root current: 3.292 mA
  full OML current: 3.392 mA
  self-consistent current: 3.371 mA
  self-consistent / OML: 0.994
Same ratio at 48 V, refined grid: 0.994
Exponent in V+Te, 24-48 V, thin wire: 0.500
Current/OML at 48 V, radius 1 Debye: 0.91
Current/OML at 48 V, radius 3 Debye: 0.71
Exponent in V+Te, radius 3 Debye: 0.43
Density from OML slope: 1.001e+10 cm^-3
Density from actual slope: 9.936e+09 cm^-3
Capture radius at E=kTe, 48 V: 103 um
Estimated sheath radius, 48 V: 467 um
Estimated barrier energy: 0.138 eV
Estimated barrier loss: 1.53 %
Self-consistent barrier loss: 0.60 %
Two-end sheath length / wire length: 0.093
Gas: 3.0 mTorr at 300 K
Rough electron cross-section: 1.0e-15 cm^2
Electron mean free path: 104 mm
Sheath radius / mean free path: 0.0045
Gyroradius in 10 G: 4.13 mm
Wire heat load at 48 V: 10.30 W/cm^2
Steady wire temp., emissivity 0.3: 1569 K
AlN film: 2.0 nm, relative permittivity 9
Time for 1 V across AlN film: 18.6 us
AlN field at 1 V drop: 5.0 MV/cm
done: every assertion held
```
